# Equal Sharing of Axial Misfit in a Core-Shell Nanowire

## Problem

A long, straight nanowire consists of a cylindrical core of radius \(a\) and a concentric shell of outer radius \(b\). The two crystals are joined coherently: lattice planes run across the interface without dislocations. If they were separated and allowed to relax, the shell would be longer than the core by a small fraction \(f>0\). Joined, they must have one common length, so the core is stretched and the shell is compressed.

Core and shell have the same Young's modulus \(E\). No external force acts on the wire.

1. At what ratio \(b/a\) do core and shell carry axial strains of equal magnitude?
2. Is equality of the Young's moduli enough when core and shell also push or pull on each other sideways?
3. For \(a=20\) nm, \(E=140\) GPa, Poisson ratio \(\nu=0.20\) and \(f=0.70\,\%\), what are the shell thickness, the strains and the axial stresses?

Tension and extension are counted positive. The axial elastic strains \(e_c\) (core) and \(e_s\) (shell) are each measured from the material's own relaxed length. This matters because stress is set by the departure from a material's own relaxed state. Both crystals are treated as linear and isotropic, and the section considered is far from the wire ends, where plane cross-sections stay plane.

## A first estimate by scaling

The wire is free, so the tension in the core must balance the compression in the shell. Each force is roughly modulus times strain times area. With equal moduli,

\[
|e_c|A_c\sim |e_s|A_s .
\]

Equal strains therefore call for roughly equal areas. The core area is \(A_c=\pi a^2\). If the shell thickness \(h=b-a\) is small compared with \(a\), the shell can be unrolled into a strip of width \(2\pi a\), so that \(A_s\approx 2\pi a h\). Equating the areas gives

\[
2\pi a h\approx \pi a^2
\quad\Rightarrow\quad
h\approx \frac a2,\qquad \frac ba\approx 1.5 .
\]

For \(a=20\) nm this is a shell 10 nm thick. The two strains then have magnitude \(f/2\), and the stress is of order \(Ef/2\).

The estimate has two weak points. A shell half as thick as the core radius is not thin, so unrolling it loses area. And the stress was taken as \(E\) times the axial strain, which ignores all sideways forces.

## Exact solution

### One common length

Let the relaxed core have length \(L_0\). The relaxed shell then has length \((1+f)L_0\). If the joined wire has length \(L\),

\[
1+e_c=\frac{L}{L_0},\qquad
1+e_s=\frac{L}{(1+f)L_0}.
\]

Dividing the first equation by the second eliminates \(L\):

\[
1+e_c=(1+f)(1+e_s)=1+f+e_s+f e_s .
\]

The product \(fe_s\) is of second order in the misfit. Linear elasticity drops terms of that order, which leaves

\[
e_c-e_s=f. \tag{1}
\]

"Exact" below means exact within linear elasticity.

### Two parallel bars

Suppose first that core and shell exert no sideways forces on each other. Each is then a bar in simple tension or compression, with axial stress \(\sigma=Ee\). Cut the wire across its axis. No external force acts on the piece cut off, so the total force on the cut vanishes:

\[
E_ce_cA_c+E_se_sA_s=0. \tag{2}
\]

The moduli are kept separate for a moment. Equation (1) gives \(e_s=e_c-f\), and insertion in (2) yields

\[
(E_cA_c+E_sA_s)e_c=E_sA_sf
\quad\Rightarrow\quad
\frac{e_c}{f}=\frac{E_sA_s}{E_cA_c+E_sA_s}. \tag{3}
\]

The core's share of the misfit is the shell's share of the stiffness: the stiffer partner deforms less. For equal moduli \(E\) cancels. With \(A_c=\pi a^2\), \(A_s=\pi(b^2-a^2)\) and total area \(\pi b^2\),

\[
e_c=f\left(1-\frac{a^2}{b^2}\right),\qquad
e_s=e_c-f=-f\,\frac{a^2}{b^2}. \tag{4}
\]

The magnitudes are equal when

\[
1-\frac{a^2}{b^2}=\frac{a^2}{b^2}
\quad\Rightarrow\quad
b^2=2a^2
\quad\Rightarrow\quad
\boxed{b=\sqrt2\,a}. \tag{5}
\]

At this radius \(e_c=f/2\) and \(e_s=-f/2\). The shell area is \(\pi(2a^2-a^2)=\pi a^2\), the same as the core area. There is no other solution, since \(a^2/b^2\) falls steadily as \(b\) grows.

Two limits show how (4) behaves. For a very thin shell \(b\to a\), so \(e_c\to0\) and \(e_s\to-f\): the core acts as a rigid substrate and the shell takes the whole misfit. For \(b\gg a\) the roles are exchanged, with \(e_c\to f\) and \(e_s\to0\).

If the moduli differ, (3) gives equal shares when \(E_sA_s=E_cA_c\), that is,

\[
\frac{b^2}{a^2}=1+\frac{E_c}{E_s}. \tag{6}
\]

In the bar model a softer shell must be thicker. Equations (3) and (6) survive sideways forces when the two Poisson ratios are equal, because the argument leading to (10) below also works with separate moduli. When the Poisson ratios differ the rule can fail: with \(E_c=140\) GPa, \(\nu_c=0.20\), \(E_s=130\) GPa, \(\nu_s=0.35\) and the same misfit in all directions, equal sharing occurs at \(b/a\approx1.37\), below \(\sqrt2\).

### Sideways forces

In a real coherent wire the lattices are also mismatched around and across the axis. The interface then carries a radial stress \(q\), positive when core and shell pull on each other. Hooke's law for the axial direction becomes

\[
Ee_z=\sigma_z-\nu(\sigma_r+\sigma_\theta), \tag{7}
\]

where \(\sigma_r\), \(\sigma_\theta\) and \(\sigma_z\) are the radial, hoop and axial stresses. The axial stress is no longer \(Ee_z\), so force balance has to be examined again.

Radial equilibrium of a small element of a cylinder requires

\[
\frac{d\sigma_r}{dr}+\frac{\sigma_r-\sigma_\theta}{r}=0
\quad\Rightarrow\quad
\sigma_\theta=\sigma_r+r\frac{d\sigma_r}{dr}.
\]

Adding \(\sigma_r\) to both sides gives a total derivative:

\[
\sigma_r+\sigma_\theta
=2\sigma_r+r\frac{d\sigma_r}{dr}
=\frac1r\frac{d}{dr}\left(r^2\sigma_r\right). \tag{8}
\]

Now integrate over each area with \(dA=2\pi r\,dr\). In the core, \(r^2\sigma_r\) vanishes at the centre and equals \(a^2q\) at the interface. In the shell it starts at \(a^2q\) and ends at zero, because the outer surface is free. Hence

\[
\int_{\rm core}(\sigma_r+\sigma_\theta)dA=2\pi a^2q,\qquad
\int_{\rm shell}(\sigma_r+\sigma_\theta)dA=-2\pi a^2q. \tag{9}
\]

The two integrals cancel, whatever the value of \(q\).

Let the Poisson ratios be \(\nu_c\) and \(\nu_s\), and let \(F_c\) and \(F_s\) be the axial forces in core and shell. Integrating (7) over each part, where \(e_z\) is uniform, gives

\[
Ee_cA_c=F_c-2\pi a^2q\,\nu_c,\qquad
Ee_sA_s=F_s+2\pi a^2q\,\nu_s .
\]

Add these and use \(F_c+F_s=0\):

\[
E(e_cA_c+e_sA_s)=-2\pi a^2q(\nu_c-\nu_s). \tag{10}
\]

If \(\nu_c=\nu_s\), the right side vanishes and (10) reduces to the bar balance (2) with equal moduli. Equations (4) and (5) then hold again, with the sideways forces fully included. This answers the second question: with sideways forces present, equal Young's moduli are not enough in general, while equal Young's moduli together with equal Poisson ratios are.

The size of the failure follows from (10). At \(b=\sqrt2a\) both areas are \(\pi a^2\), so \(e_c+e_s=-2q(\nu_c-\nu_s)/E\). Adding (1) and halving,

\[
e_c=\frac f2-\frac{q(\nu_c-\nu_s)}{E}. \tag{11}
\]

### Stresses at equal sharing

The stresses require \(q\). Take equal Poisson ratios, \(b=\sqrt2a\), and the same misfit \(f\) in the radial, hoop and axial directions, as for two cubic crystals in parallel orientation.

First, \(S=\sigma_r+\sigma_\theta\) is uniform within each part. To see this, let \(u(r)\) be the radial displacement measured from the relaxed core lattice. In the shell the elastic strains are \(e_r=du/dr-f\) and \(e_\theta=u/r-f\); in the core the \(f\) is absent. In both cases \(d(re_\theta)/dr=e_r\), so

\[
r\frac{de_\theta}{dr}=e_r-e_\theta .
\]

Hooke's law gives \(E(e_r-e_\theta)=(1+\nu)(\sigma_r-\sigma_\theta)\), and equilibrium gives \(\sigma_r-\sigma_\theta=-r\,d\sigma_r/dr\). Therefore

\[
\frac{d}{dr}\left[Ee_\theta+(1+\nu)\sigma_r\right]=0 .
\]

With \(Ee_\theta=\sigma_\theta-\nu\sigma_r-\nu\sigma_z\), the bracket is \(S-\nu\sigma_z\). Since (7) gives \(\sigma_z=Ee_z+\nu S\), the bracket equals \((1-\nu^2)S-\nu Ee_z\). As \(e_z\) is uniform in each part, so is \(S\), and so is \(\sigma_z\).

Dividing (9) by the equal areas \(\pi a^2\) gives \(S=2q\) in the core and \(S=-2q\) in the shell. In the core, integrating (8) gives \(\sigma_r=S/2+C/r^2\), and \(C=0\) because the stress is finite at the centre. Thus \(\sigma_r=\sigma_\theta=q\) there. On the shell side of the interface \(\sigma_r=q\), so \(\sigma_\theta=-2q-q=-3q\).

The axial stresses follow from (7):

\[
\sigma_c=\frac{Ef}{2}+2\nu q,\qquad
\sigma_s=-\frac{Ef}{2}-2\nu q=-\sigma_c. \tag{12}
\]

Because \(u\) is continuous at the interface, the elastic hoop strains there differ by \(f\). Writing both with Hooke's law,

\[
Ef=\left[q-\nu(q+\sigma_c)\right]-\left[-3q-\nu(q-\sigma_c)\right]
=4q-2\nu\sigma_c .
\]

Insert \(\sigma_c\) from (12):

\[
4(1-\nu^2)q=(1+\nu)Ef
\quad\Rightarrow\quad
q=\frac{Ef}{4(1-\nu)} . \tag{13}
\]

Here \(1-\nu^2=(1-\nu)(1+\nu)\) was used. Putting \(q\) back into (12),

\[
\sigma_c=\frac{Ef}{2}\left(1+\frac{\nu}{1-\nu}\right)
=\frac{Ef}{2(1-\nu)},\qquad \sigma_s=-\sigma_c. \tag{14}
\]

The axial strain is the same as in the bar model, but the axial stress is larger by \(1/(1-\nu)\). The shell also pulls the core outward, which by itself would make the core contract along its axis. Holding the axial strain at \(f/2\) then takes extra tension.

### Numbers for the example

The outer radius is \(\sqrt2\times20=28.28\) nm, so the shell is 8.28 nm thick. Core and shell each have an area of 1256.6 nm². The strains are

\[
e_c=\frac{0.70\,\%}{2}=0.35\,\%,\qquad e_s=-0.35\,\% .
\]

The stresses follow from (14) and (13):

\[
\sigma_c=\frac{140\times0.007}{2\times0.80}=0.61\ \text{GPa},\quad
\sigma_s=-0.61\ \text{GPa},\quad
q=\frac{140\times0.007}{4\times0.80}=0.31\ \text{GPa}.
\]

As an independent test, the elastic energy of this wire was minimised numerically over the radial displacement and one common axial strain, without using the sharing formulas. The minimum lies at strains of \(+0.3500\,\%\) and \(-0.3500\,\%\), and a search for the radius ratio with equal shares returned 1.414214. These values stand in the numerical output below.

## Comparison of estimate and exact solution

The estimate gave a thickness of \(0.5a=10\) nm; the exact value is \((\sqrt2-1)a=8.28\) nm. The estimate is 21 % too large relative to the exact thickness. The cause is the unrolled strip: the true shell area is

\[
A_s=\pi\left[(a+h)^2-a^2\right]=2\pi ah+\pi h^2,
\]

and the estimate dropped \(\pi h^2\). Restoring it turns the equal-area condition into \(h^2+2ah-a^2=0\), whose positive root is \(h=(\sqrt2-1)a\). If the wire were built with the estimated \(b=1.5a\), the core would take \(1-1/2.25=56\,\%\) of the misfit instead of half.

The two approaches can also be compared at other thicknesses. With \(x=h/a\), the strip estimate gives a core share \(2x/(1+2x)\), while (4) gives \(1-1/(1+x)^2\). For small \(x\),

\[
\frac{2x}{1+2x}=2x-4x^2+\dots,\qquad
1-\frac1{(1+x)^2}=2x-3x^2+\dots
\]

They agree to first order, as they should for a thin shell, and part at second order.

For the stress, the estimate \(Ef/2\) gives 0.49 GPa against the exact 0.61 GPa. The exact stress is higher by the factor \(1/(1-0.20)=1.25\). Here the missing ingredient is the sideways pull, not the area.

## The model beside a real wire

The numbers are rough, rounded values for a GaAs core with an In\(_{0.1}\)Ga\(_{0.9}\)As shell and a wire axis along [111]. Such wires usually grow with flat side facets; the circular section is an idealisation. Adding indium enlarges the lattice, so the shell is the longer partner, as assumed. The following effects are taken one at a time, with the other parameters held fixed.

**Elastic constants.** Rough cubic constants, interpolated linearly for the alloy, give Young's moduli along [111] of 142.5 GPa for the core and 138.0 GPa for the shell. The bar formula (3) with equal areas then gives a core share of \(138.0/(142.5+138.0)=49.2\,\%\). The energy minimum with these crystal constants gives 49.3 %. That calculation leaves out the coupling of in-plane strain to shear that a cubic crystal has about a [111] axis. Within that approximation, the assumption of equal moduli costs less than one percentage point for this pair. The stresses are affected more than the shares: with the same constants and the same omission, the axial stress in the core is about 0.59 GPa instead of 0.61 GPa, and \(q\) is about 0.27 GPa instead of 0.31 GPa.

**Poisson ratios.** The same constants give 0.1875 and 0.1898, nearly equal. To expose the condition found above, take a deliberately large difference, with \(\nu_s=0.30\) and both moduli at 140 GPa. The energy minimum has \(q=0.318\) GPa, and (11) gives

\[
e_c=0.350\,\%+\frac{0.318\times0.10}{140}\times100\,\%=0.373\,\%,
\]

which is 53 % of the misfit. The energy minimum gives the same share.

**Shell thickness.** A shell 1 nm too thick raises the core share to 53 %, as (4) shows with \(b=29.28\) nm. In this example a 1 nm thickness error therefore matters more than the difference in crystal constants.

**Surface stress.** A real surface carries a stress \(\tau\), a force per unit length, here taken as tensile and roughly 1 N/m. Around the circumference it acts like a hoop under tension and presses inward with \(\tau/b\), so \(\sigma_r\) and \(\sigma_\theta\) each change by \(-\tau/b\). Along the axis it pulls with a force \(2\pi b\tau\), which the body balances by a stress \(-2\pi b\tau/(\pi b^2)=-2\tau/b\). For equal elastic constants these uniform stresses add to the misfit solution. By (7) both axial strains shift by

\[
\Delta e=\frac1E\left(-\frac{2\tau}{b}+\frac{2\nu\tau}{b}\right)
=-\frac{2(1-\nu)\tau}{Eb}=-0.040\,\% .
\]

In the units used, 1 N/m equals 1 GPa nm. The core strain falls to 0.31 % and the shell strain becomes \(-0.39\,\%\). Their difference is still \(f\), but the magnitudes are no longer equal: each has moved by about 12 % of 0.35 %. Among the effects sized here for a coherent wire, this is the largest. It falls as \(1/b\), so a thicker wire of the same proportions comes closer to equal sharing, as long as it stays coherent. The estimate under "Dislocations" suggests that this limits the thickness.

**Temperature.** With a rough difference in thermal expansion of \(10^{-7}\) K\(^{-1}\) and cooling by 450 K, the misfit changes by about 0.0045 %, which is 0.6 % of \(f\). This alters the amount to be shared, not the equal split. Referring \(f\) to the shell lattice instead of the core lattice changes it by a similar 0.0049 %.

**Dislocations.** The result also depends on coherence. A dislocation loop around the core can let the shell lengthen relative to the core by an axial step \(\beta\). For simplicity take \(\beta=0.40\) nm, the length of the shortest lattice translation in GaAs, as if it pointed along the wire. In a [111] wire its axial part is at most about 0.33 nm, so the energy gain below is somewhat overestimated. In a long wire the first loop hardly changes the force, so the elastic energy released is force times step:

\[
\sigma_cA_c\beta=0.6125\ \text{GPa}\times1256.6\ \text{nm}^2\times0.40\ \text{nm}\approx1900\ \text{eV}.
\]

The cost can be estimated from the standard energy per length of a straight edge dislocation, used here without derivation:

\[
W\approx2\pi a\,\frac{E\beta^2}{8\pi(1-\nu^2)}\left[\ln\frac h\beta+1\right]\approx2900\ \text{eV}.
\]

The added 1 is a rough allowance for the dislocation core. The cost exceeds the gain by a factor of about 1.5, which suggests that a first loop would not pay. The margin is too small for a firm verdict, given the crude line energy. It also shrinks in thicker wires: at fixed proportions and misfit the gain grows as \(a^2\), the cost only slightly faster than \(a\), and with the assumed step of 0.40 nm the two estimates cross near \(a=35\) nm. With an axial step of 0.33 nm and the same line energy they cross near 45 nm, so the crossing is only a rough guide. The choice of \(h\) as outer cutoff is uncertain as well. For a loop in the free cylinder, with its core spread along the axis over a width of order \(\beta\), the effective cutoff is nearer \(3h\). That raises the cost to about 3800 eV and the ratio to about 2, and it moves the two crossings to about 45 nm and 57 nm. Loops are also not the only route. The hoop stress in the shell, \(-3q=-0.92\) GPa at the interface, can drive straight dislocations along the axis. Their gain per length is \(qa\beta\), the same as for the loop, so the crude estimate gives them the same margin. If loops did form at a mean spacing of 100 nm, a step of 0.40 nm would take up \(0.40/100=0.4\,\%\) of axial misfit and leave 0.3 % to be shared elastically; a step of 0.33 nm would leave about 0.37 %.

The result also fails near the wire ends, where the end faces are free and the axial stress must drop to zero, and in a wire whose shell is thicker on one side, which can bend. Neither case is covered by a straight, concentric wire far from its ends.

## Values computed for the example and the checks

```
Young's modulus, both parts: 140 GPa
Poisson ratio, both parts: 0.20 (no unit)
misfit f: 0.70 %
core radius: 20.00 nm
outer radius: 28.28 nm
shell thickness: 8.28 nm
core area: 1256.6 nm^2
shell area: 1256.6 nm^2
radius ratio found by search: 1.414214 (no unit)
core axial strain, energy minimum: 0.3500 %
shell axial strain, energy minimum: -0.3500 %
core axial stress, bar model: 0.4900 GPa
core axial stress, formula: 0.6125 GPa
core axial stress, energy minimum: 0.6125 GPa
shell mean axial stress: -0.6125 GPa
interface radial stress, formula: 0.3062 GPa
interface radial stress, minimum: 0.3062 GPa
test shell Poisson ratio: 0.30 (no unit)
core share, unequal Poisson: 53.25 %
interface stress, unequal Poisson: 0.3182 GPa
rough GaAs C11, C12, C44: 120.0 54.0 60.0 GPa
rough InAs C11, C12, C44: 83.0 45.0 40.0 GPa
core [111] Young's modulus: 142.5 GPa
shell [111] Young's modulus: 138.0 GPa
core [111] Poisson ratio: 0.1875 (no unit)
shell [111] Poisson ratio: 0.1898 (no unit)
core share, crystal constants: 49.27 %
rough surface stress: 1.0 N/m
strain shift from surface stress: -0.0404 %
core strain with surface stress: 0.3096 %
shell strain with surface stress: -0.3904 %
core share, shell 1 nm thicker: 53.36 %
rough expansion difference: 1.0e-07 1/K
cooling from growth: 450 K
thermal misfit size: 0.0045 %
change of f with shell reference: 0.0049 %
axial Burgers length: 0.40 nm
energy released by first loop: 1922 eV
rough energy cost of first loop: 2935 eV
```
